# Why dilation narrows germanium's direct gap in an sp tight-binding model: test program

```python
# Result under test: in a nearest-neighbour sp model of diamond-structure Ge,
# with hoppings proportional to d^-2 and a fixed on-site splitting D = Ep - Es,
# the zone-centre gap (antibonding s minus bonding p) obeys
#     Eg(d) = -D + A (d0/d)^2,   A = 4|Vss| + (4/3)(Vpps + 2 Vppp),
#     dEg/dln(volume) = -(2/3)(Eg + D)  at d = d0.
# d: bond length, d0: its unstrained value; Vss, Vsp, Vpps, Vppp: hoppings for
# s-s, s-p, p-p sigma and p-p pi bonds. All energies are in eV.
# Parameters are round values in the rough regime of germanium.
import numpy as np
from scipy import constants as const

BASE = dict(ss=-1.70, sp=2.40, sigma=2.80, pi=-0.80, split=7.50)
BOND_NM = 0.245
SPIN_ORBIT = 0.30
FILM_STRAIN = 0.002
C12_OVER_C11 = 0.37
ROUGH_MEASURED_SLOPE = -9.0      # eV per unit ln(volume), rough
EXPANSION = 5.9e-6               # linear thermal expansion per K, rough
ROUGH_GAP_PER_K = -0.4e-3        # total thermal gap change, eV/K, rough
HEATING_K = 50.0

TETRAHEDRON = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
TETRAHEDRON = TETRAHEDRON / np.sqrt(3)


def hamiltonian(par, stretch=(1, 1, 1), eta=(2, 2, 2), wave=(0, 0, 0)):
    """Sum over bonds; eta holds the exponents for s-s, s-p and p-p hopping."""
    hop = np.zeros((4, 4), complex)
    for start in TETRAHEDRON:
        bond = start * np.array(stretch)
        ratio = np.linalg.norm(bond)
        n = bond / ratio
        one = np.zeros((4, 4))
        one[0, 0] = par["ss"] * ratio ** -eta[0]
        one[0, 1:] = par["sp"] * n * ratio ** -eta[1]
        one[1:, 0] = -one[0, 1:]
        pp = par["pi"] * np.eye(3) + (par["sigma"] - par["pi"]) * np.outer(n, n)
        one[1:, 1:] = pp * ratio ** -eta[2]
        hop += one * np.exp(1j * np.dot(wave, bond))
    site = np.diag([0.0] + [par["split"]] * 3)
    return np.block([[site, hop], [hop.conj().T, site]])


def levels(par, **kw):
    return np.linalg.eigvalsh(hamiltonian(par, **kw))


def gap(par, **kw):
    e = levels(par, **kw)
    return e[4] - e[3]


def with_spin(par, delta, **kw):
    """Add (delta/3) L.sigma on the p shell of each atom."""
    pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
             np.array([[1, 0], [0, -1]])]
    shell = np.zeros((8, 8), complex)
    for k in range(3):
        ang = np.zeros((4, 4), complex)
        i, j = (k + 1) % 3, (k + 2) % 3
        ang[1 + i, 1 + j], ang[1 + j, 1 + i] = -1j, 1j
        shell += delta / 3 * np.kron(ang, pauli[k])
    h = np.kron(hamiltonian(par, **kw), np.eye(2)) + np.kron(np.eye(2), shell)
    return np.linalg.eigh(h)


def slope(func, h=1e-4):
    """Central derivative with respect to ln(volume)."""
    return (func(h) - func(-h)) / (2 * h)


def iso(logvol):
    return (np.exp(logvol / 3),) * 3


def hop_sum(par):
    return 4 * abs(par["ss"]) + 4 / 3 * (par["sigma"] + 2 * par["pi"])


# Levels, gap law and slope, for two parameter sets
OTHER = dict(ss=-1.90, sp=2.10, sigma=3.10, pi=-0.70, split=8.20)
for par in (BASE, OTHER):
    s_shift = 4 * abs(par["ss"])
    p_shift = 4 / 3 * (par["sigma"] + 2 * par["pi"])
    D = par["split"]
    expected = [-s_shift] + [D - p_shift] * 3 + [s_shift] + [D + p_shift] * 3
    assert np.allclose(levels(par), expected, atol=1e-10)
    for r in (0.99, 1.01, 1.03):
        assert abs(gap(par, stretch=(r,) * 3) - (hop_sum(par) / r**2 - D)) < 1e-10
    numeric = slope(lambda x: gap(par, stretch=iso(x)))
    assert abs(numeric + 2 / 3 * (gap(par) + D)) < 1e-5

# Bonding character of the two edges
_, vec = np.linalg.eigh(hamiltonian(BASE))
anti_s = vec[:, 4].reshape(2, 4)
assert abs(abs(anti_s[0, 0]) - np.sqrt(0.5)) < 1e-8
assert abs(anti_s[0, 0] + anti_s[1, 0]) < 1e-8
for m in (1, 2, 3):
    v = vec[:, m].reshape(2, 4)
    assert np.allclose(v[0, 1:], -v[1, 1:], atol=1e-8)
    assert np.allclose(v[:, 0], 0, atol=1e-8)

# s-p hopping is idle at the zone centre but active away from it
no_sp = dict(BASE, sp=0.0)
assert np.allclose(levels(BASE), levels(no_sp), atol=1e-10)
away = (0.5, 0.3, 0.2)
assert np.max(abs(levels(BASE, wave=away) - levels(no_sp, wave=away))) > 0.05

# Each hopping channel scaled alone
s_rate = slope(lambda x: levels(BASE, stretch=iso(x), eta=(2, 0, 0))[4])
p_rate = slope(lambda x: levels(BASE, stretch=iso(x), eta=(0, 0, 2))[3])
sp_rate = slope(lambda x: gap(BASE, stretch=iso(x), eta=(0, 2, 0)))
model_slope = slope(lambda x: gap(BASE, stretch=iso(x)))
assert s_rate < 0 < p_rate and abs(sp_rate) < 1e-8
assert abs(s_rate + 2 / 3 * 4 * abs(BASE["ss"])) < 1e-5
assert abs(p_rate - 8 / 9 * (BASE["sigma"] + 2 * BASE["pi"])) < 1e-5
assert abs(s_rate - p_rate - model_slope) < 1e-5

# Counterfactual: the on-site splitting also follows d^-2
D, A, Eg = BASE["split"], hop_sum(BASE), gap(BASE)
all_scaled = slope(lambda x: gap(dict(BASE, split=D * np.exp(-2 * x / 3)),
                                 stretch=iso(x)))
assert abs(all_scaled + 2 / 3 * Eg) < 1e-5

# Other exponent, or a drifting on-site splitting, to meet the rough slope
eta_need = -3 * ROUGH_MEASURED_SLOPE / A
drift_need = -ROUGH_MEASURED_SLOPE - 2 / 3 * A
by_eta = slope(lambda x: gap(BASE, stretch=iso(x), eta=(eta_need,) * 3))
by_drift = slope(lambda x: gap(dict(BASE, split=D + drift_need * x),
                               stretch=iso(x)))
assert abs(by_eta - ROUGH_MEASURED_SLOPE) < 1e-5
assert abs(by_drift - ROUGH_MEASURED_SLOPE) < 1e-5

# Film: volume change, and the dilation part of the gap shift
strain_z = -2 * C12_OVER_C11 * FILM_STRAIN
film = (1 + FILM_STRAIN, 1 + FILM_STRAIN, 1 + strain_z)
volume = np.prod(film)
dilated = iso(np.log(volume))
shift = gap(BASE, stretch=dilated) - Eg
linear = -2 / 3 * A * (volume - 1)
s_move = levels(BASE, stretch=dilated)[4] - levels(BASE)[4]
p_move = levels(BASE, stretch=dilated)[3] - levels(BASE)[3]
film_levels = levels(BASE, stretch=film)
mean_gap = film_levels[4] - film_levels[1:4].mean()
assert abs(mean_gap - Eg - shift) < 1e-4   # they differ at second order only

# Spin-orbit coupling lowers the edge gap by a constant
def edge_gap(stretch):
    e = with_spin(BASE, SPIN_ORBIT, stretch=stretch)[0]
    return e[8] - e[7]


edge0, edge_dil, edge_film = (edge_gap(x) for x in ((1, 1, 1), dilated, film))
assert abs(edge0 - (Eg - SPIN_ORBIT / 3)) < 1e-9
assert abs(edge_dil - edge0 - shift) < 1e-9

# Shear: splitting of the valence edge and its coefficient b
b = -8 / 9 * (BASE["sigma"] - BASE["pi"])
tiny = 1e-5
small = (1 + tiny, 1 + tiny, 1 - 2 * tiny)
e_small = with_spin(BASE, SPIN_ORBIT, stretch=small)[0]
assert abs((e_small[7] - e_small[5]) / (2 * b * (-3 * tiny)) - 1) < 2e-3
e_film, v_film = with_spin(BASE, SPIN_ORBIT, stretch=film)
pz_weight = np.sum(abs(v_film[:, 7].reshape(2, 4, 2)[:, 3, :]) ** 2)
assert pz_weight > 0.6           # light-hole edge: about two thirds p_z
hole_split = e_film[7] - e_film[5]
shear_shift = edge_film - edge_dil
assert shear_shift < 0

kinetic = const.hbar**2 / (const.m_e * (BOND_NM * 1e-9) ** 2) / const.e
hc = const.h * const.c / const.e * 1e9
thermal_dil = model_slope * 3 * EXPANSION * HEATING_K
thermal_all = ROUGH_GAP_PER_K * HEATING_K


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("bond length d0", BOND_NM, 3, "nm")
show("s-s hopping Vss", BASE["ss"], 2, "eV")
show("s-p hopping Vsp", BASE["sp"], 2, "eV")
show("p-p sigma hopping", BASE["sigma"], 2, "eV")
show("p-p pi hopping", BASE["pi"], 2, "eV")
show("on-site splitting D", D, 2, "eV")
show("kinetic scale hbar^2/(m d0^2)", kinetic, 2, "eV")
show("Vss / kinetic scale", BASE["ss"] / kinetic, 2)
show("p-p sigma / kinetic scale", BASE["sigma"] / kinetic, 2)
show("p-p pi / kinetic scale", BASE["pi"] / kinetic, 2)
for name, m in (("bonding s", 0), ("bonding p", 3),
                ("antibonding s", 4), ("antibonding p", 7)):
    show(f"{name} level (from Es)", levels(BASE)[m], 2, "eV")
show("hopping sum A", A, 2, "eV")
show("gap Eg without spin-orbit", Eg, 2, "eV")
show("antibonding s slope per ln(volume)", s_rate, 2, "eV")
show("bonding p slope per ln(volume)", p_rate, 2, "eV")
show("gap slope per ln(volume)", model_slope, 2, "eV")
show("gap slope if D also scaled", all_scaled, 2, "eV")
show("amplification A/Eg", A / Eg, 1)
show("film in-plane strain", 100 * FILM_STRAIN, 2, "%")
show("elastic ratio C12/C11 (rough)", C12_OVER_C11, 2)
show("film out-of-plane strain", 100 * strain_z, 3, "%")
show("film volume change", 100 * (volume - 1), 3, "%")
show("antibonding s shift, dilation", 1e3 * s_move, 2, "meV")
show("bonding p shift, dilation", 1e3 * p_move, 2, "meV")
show("gap shift, dilation", 1e3 * shift, 2, "meV")
show("gap shift, linear law", 1e3 * linear, 2, "meV")
show("curvature part of gap shift", 1e3 * (shift - linear), 3, "meV")
show("spin-orbit splitting (rough)", SPIN_ORBIT, 2, "eV")
show("edge gap, unstrained", edge0, 4, "eV")
show("edge gap, dilation only", edge_dil, 4, "eV")
show("edge wavelength, unstrained", hc / edge0, 0, "nm")
show("edge wavelength, dilation only", hc / edge_dil, 0, "nm")
show("shear coefficient b of model", b, 2, "eV")
show("extra edge-gap shift from shear", 1e3 * shear_shift, 2, "meV")
show("light-heavy hole splitting in film", 1e3 * hole_split, 1, "meV")
show("p_z weight of film valence edge", pz_weight, 2)
show("edge gap, dilation and shear", edge_film, 4, "eV")
show("edge wavelength, dilation and shear", hc / edge_film, 0, "nm")
show("thermal energy kT at 300 K", 1e3 * const.k * 300 / const.e, 1, "meV")
show("heating considered", HEATING_K, 0, "K")
show("linear expansion (rough)", EXPANSION * 1e6, 1, "1e-6/K")
show("thermal gap rate (rough)", ROUGH_GAP_PER_K * 1e3, 1, "meV/K")
show("gap shift on heating, expansion part", 1e3 * thermal_dil, 1, "meV")
show("gap shift on heating, total (rough)", 1e3 * thermal_all, 0, "meV")
show("measured gap slope (rough)", ROUGH_MEASURED_SLOPE, 0, "eV")
show("model slope / rough measured slope", model_slope / ROUGH_MEASURED_SLOPE, 2)
show("exponent that would match it", eta_need, 1)
show("or drift of D per ln(volume)", drift_need, 1, "eV")
print("every check passed")
```

It prints:

```
bond length d0: 0.245 nm
s-s hopping Vss: -1.70 eV
s-p hopping Vsp: 2.40 eV
p-p sigma hopping: 2.80 eV
p-p pi hopping: -0.80 eV
on-site splitting D: 7.50 eV
kinetic scale hbar^2/(m d0^2): 1.27 eV
Vss / kinetic scale: -1.34
p-p sigma / kinetic scale: 2.21
p-p pi / kinetic scale: -0.63
bonding s level (from Es): -6.80 eV
bonding p level (from Es): 5.90 eV
antibonding s level (from Es): 6.80 eV
antibonding p level (from Es): 9.10 eV
hopping sum A: 8.40 eV
gap Eg without spin-orbit: 0.90 eV
antibonding s slope per ln(volume): -4.53 eV
bonding p slope per ln(volume): 1.07 eV
gap slope per ln(volume): -5.60 eV
gap slope if D also scaled: -0.60 eV
amplification A/Eg: 9.3
film in-plane strain: 0.20 %
elastic ratio C12/C11 (rough): 0.37
film out-of-plane strain: -0.148 %
film volume change: 0.252 %
antibonding s shift, dilation: -11.39 meV
bonding p shift, dilation: 2.68 meV
gap shift, dilation: -14.07 meV
gap shift, linear law: -14.10 meV
curvature part of gap shift: 0.030 meV
spin-orbit splitting (rough): 0.30 eV
edge gap, unstrained: 0.8000 eV
edge gap, dilation only: 0.7859 eV
edge wavelength, unstrained: 1550 nm
edge wavelength, dilation only: 1578 nm
shear coefficient b of model: -3.20 eV
extra edge-gap shift from shear: -11.94 meV
light-heavy hole splitting in film: 23.0 meV
p_z weight of film valence edge: 0.71
edge gap, dilation and shear: 0.7740 eV
edge wavelength, dilation and shear: 1602 nm
thermal energy kT at 300 K: 25.9 meV
heating considered: 50 K
linear expansion (rough): 5.9 1e-6/K
thermal gap rate (rough): -0.4 meV/K
gap shift on heating, expansion part: -5.0 meV
gap shift on heating, total (rough): -20 meV
measured gap slope (rough): -9 eV
model slope / rough measured slope: 0.62
exponent that would match it: 3.2
or drift of D per ln(volume): 3.4 eV
every check passed
```
